# Dwell-Time Ratio of a Trap Coupled to Channel and Gate

The depth of an oxide trap can be estimated from its random telegraph noise. One measures the mean time $\tau_c$ for which the trap stays empty before a capture and the mean time $\tau_e$ for which it stays filled before an emission, sets $\tau_c/\tau_e$ equal to a Boltzmann factor, and converts its slope against gate voltage into a distance. If the trap also exchanges electrons with the gate, this procedure can fail badly. In the model transistor worked out below, the local slope at a gate voltage of 2.0 V places a trap 1.75 nm from the channel at an apparent depth of 0.72 nm. The fault lies in the Boltzmann factor, which presumes that the trap is in equilibrium with one reservoir.

Consider a spinless level that is either empty or singly filled. Let $E$ be the total energy of the filled trap minus that of the empty trap, so that any electrostatic cost of adding the electron is included. The channel, labelled $c$, and the gate, labelled $g$, are large electron reservoirs at the same temperature $T$, each in its own equilibrium. Their Fermi levels are $\mu_c$ and $\mu_g=\mu_c-eV$, where $e>0$ is the magnitude of the electron charge and $V$ is positive when the gate is positive. Their occupations at the trap energy are

$$
f_i=\frac{1}{e^{y_i}+1},\qquad y_i=\frac{E-\mu_i}{kT},\qquad i=c,g .
$$

Exchange is elastic: the reservoir state has the same energy as the trap, and the lattice neither gives nor takes energy. If $t_k$ is the tunnelling matrix element to reservoir state $k$ of energy $\varepsilon_k$, the golden rule gives the rate constant

$$
\Gamma_i=\frac{2\pi}{\hbar}\sum_{k\in i}|t_k|^2\,\delta(E-\varepsilon_k).
$$

An electron can enter the trap only from a filled reservoir state, which multiplies each term by $f_i(\varepsilon_k)$. The delta function sets $\varepsilon_k=E$, so this factor leaves the sum and the capture rate is $\Gamma_i f_i$. An electron can leave only into an empty state, so the emission rate is $\Gamma_i(1-f_i)$. The same $\Gamma_i$ appears in both because the squared matrix element is the same in both directions. There is one filled and one empty configuration, hence no spin factor. These rates require weak coupling, $\hbar(\Gamma_c+\Gamma_g)\ll kT$, and a dense set of states at $E$ in both reservoirs.

Transitions through the two reservoirs are independent, so their rates add. Let $\lambda_c$ be the total capture rate. The probability $P(t)$ that an empty trap has remained empty for a time $t$ obeys $dP/dt=-\lambda_cP$, so $P=e^{-\lambda_ct}$, and the mean empty time is $\int_0^\infty P\,dt=1/\lambda_c$. The same argument holds for the filled trap. Therefore

$$
\frac1{\tau_c}=\Gamma_cf_c+\Gamma_gf_g,\qquad
\frac1{\tau_e}=\Gamma_c(1-f_c)+\Gamma_g(1-f_g),
$$

and the ratio $R=\tau_c/\tau_e$ is

$$
R=\frac{\Gamma_c(1-f_c)+\Gamma_g(1-f_g)}{\Gamma_cf_c+\Gamma_gf_g}.
$$

The Fermi function satisfies $1-f_i=e^{y_i}f_i$. Inserting this in the numerator gives

$$
R=w_ce^{y_c}+w_ge^{y_g},\qquad
w_i=\frac{\Gamma_if_i}{\Gamma_cf_c+\Gamma_gf_g},\qquad w_c+w_g=1 .
$$

The weight $w_i$ is the fraction of captures supplied by reservoir $i$. At $V=0$ the two exponentials are equal and $R=e^{(E-\mu)/kT}$ for any couplings. When $V\neq0$ and both couplings are nonzero, both weights are positive and $R$ lies strictly between two different Boltzmann factors.

This alone does not exclude a Boltzmann law, since any positive number can be written as $e^{(E-\mu^*)/kT}$ with a suitably chosen $\mu^*$. The meaningful question is whether one $\mu^*$, independent of $E$ and $T$, serves throughout the bias window between the two Fermi levels. Take $V>0$ and $\mu_g<E<\mu_c$. As the temperature falls at fixed $E$ and $V$, $f_c\to1$ and $f_g\to0$, so

$$
R\to\rho(E)\equiv\frac{\Gamma_g(E)}{\Gamma_c(E)} .
$$

This limit is finite and positive at every energy in the window. A Boltzmann factor with fixed $\mu^*$ instead tends to zero for $E<\mu^*$ and to infinity for $E>\mu^*$; it stays finite at the single energy $E=\mu^*$. No fixed $\mu^*$ can therefore reproduce $R$ over the window. The argument allows the tunnelling rates to vary with energy, provided they do not depend on temperature. Nor does the cold limit conflict with weak coupling: $R$ depends on the couplings through $\rho$ alone, so both can be taken as small as needed at fixed $\rho$. Agreement at one point remains possible. If $\rho=1$ and $E$ is midway between the Fermi levels, then $f_g=1-f_c$ and $R=1$ at every temperature.

The departure can also be seen at a finite temperature. Define $g=\Gamma_c/(\Gamma_c+\Gamma_g)$. The fraction of time for which the trap is filled is

$$
p=\frac{\tau_e}{\tau_c+\tau_e}=gf_c+(1-g)f_g,\qquad R=\frac{1-p}{p}.
$$

Differentiating $\ln R=\ln(1-p)-\ln p$ gives $d\ln R=-dp/[p(1-p)]$. At fixed $g$, and with $kT\,df_i/dE=-f_i(1-f_i)$,

$$
kT\frac{\partial\ln R}{\partial E}
=\frac{gf_c(1-f_c)+(1-g)f_g(1-f_g)}{p(1-p)} .
$$

To compare numerator and denominator, add and subtract the weighted mean of $f_i^2$:

$$
p-p^2=\left[p-gf_c^2-(1-g)f_g^2\right]
+\left[gf_c^2+(1-g)f_g^2-p^2\right].
$$

The first bracket is the numerator above. The second is the variance of a quantity that takes the values $f_c$ and $f_g$ with probabilities $g$ and $1-g$, which equals $g(1-g)(f_c-f_g)^2$. Hence

$$
kT\frac{\partial\ln R}{\partial E}
=1-\frac{g(1-g)(f_c-f_g)^2}{p(1-p)} .
$$

A single Boltzmann factor has slope 1. Under bias, with both couplings present, the slope at fixed $g$ is smaller. If $g$ varies with energy, $dp/dE$ acquires the term $(f_c-f_g)\,dg/dE$, and the right side acquires $-kT(f_c-f_g)(dg/dE)/[p(1-p)]$, which can have either sign.

For a large positive gate bias and a trap far above the gate Fermi level, $f_g$ can be set to zero, provided also that $\Gamma_gf_g\ll\Gamma_cf_c$. Dividing numerator and denominator of $R$ by $\Gamma_c$, and using $1/f_c=1+e^{y_c}$, gives

$$
R=\frac{1-f_c+\rho}{f_c}=e^{y_c}+\rho\,(1+e^{y_c}).
$$

The gate supplies almost no captures but remains an outlet for emission. In the weighted average, its tiny weight $w_g$ multiplies a huge exponential $e^{y_g}$, and the product stays finite. Two limits follow. Well above the channel Fermi level, $e^{y_c}\gg1$ and $R\simeq(1+\rho)e^{y_c}$ for every $\rho$ that satisfies the condition above; at fixed $\rho$ the Boltzmann slope returns, with a shifted prefactor. Far enough below $\mu_c$ that $e^{y_c}$ is small compared with both 1 and $\rho$, but still far above $\mu_g$, $R$ levels off at $\rho$. If $\rho\to0$, the channel Boltzmann factor is recovered.

The plateau reflects a current. The net rate at which electrons pass from trap to gate is emission minus capture:

$$
J=p\,\Gamma_g(1-f_g)-(1-p)\Gamma_gf_g=\Gamma_g(p-f_g)
=\frac{\Gamma_c\Gamma_g}{\Gamma_c+\Gamma_g}(f_c-f_g),
$$

where the last step uses $p-f_g=g(f_c-f_g)$. The trap is in a steady state that carries electrons from channel to gate, and its occupation is no longer fixed by equilibrium with either side.

To see what this does to a depth measurement, place the trap at distance $z$ from the channel in an oxide of thickness $d$. Let the oxide band edge at the channel interface lie $\Phi$ above $\mu_c$, and let the trap lie $E_B$ below the local band edge. Take the barrier measured from the gate Fermi level to be $\Phi$ as well, so that the voltage dropped across the oxide equals $V$. A positive gate lowers the electron energy inside the oxide, and

$$
E-\mu_c=\Phi-E_B-eV\frac zd .
$$

If $R$ were $e^{(E-\mu_c)/kT}$ with $\Phi$ and $E_B$ fixed, then $d\ln R/dV=-ez/(dkT)$, and the inferred depth would be

$$
z_{\rm app}=-\frac{kT\,d}{e}\frac{d\ln R}{dV}.
$$

With the gate included, the change of $\rho$ with voltage is also needed. An electron at the trap energy sees at position $s$ a barrier $U(s)=E_B+eV(z-s)/d$. Its values at the two interfaces are

$$
U_0=E_B+\frac{eVz}{d},\qquad U_d=E_B-\frac{eV(d-z)}{d},
$$

and $U_d$ is assumed positive. In the WKB approximation, with tunnelling mass $m^*$ and the same attempt rate $\nu$ on both sides, $\Gamma_i=\nu e^{-S_i}$, where $S_i$ is the integral of $K\sqrt{U}$ along the path to reservoir $i$ and $K=2\sqrt{2m^*}/\hbar$. Since $dU/ds=-eV/d$,

$$
S_c=\frac{2Kd}{3eV}\left(U_0^{3/2}-E_B^{3/2}\right),\qquad
S_g=\frac{2Kd}{3eV}\left(E_B^{3/2}-U_d^{3/2}\right),
$$

$$
\ln\rho=S_c-S_g=\frac{2Kd}{3eV}\left(U_0^{3/2}+U_d^{3/2}-2E_B^{3/2}\right).
$$

Now differentiate with respect to $V$ and multiply by $V$. The prefactor $1/V$ contributes $-\ln\rho$. In the bracket, $V\,dU_0/dV=eVz/d$ and $V\,dU_d/dV=-eV(d-z)/d$. Thus

$$
V\frac{d\ln\rho}{dV}=-\ln\rho
+K\left[z\sqrt{U_0}-(d-z)\sqrt{U_d}\right].
$$

Differentiating the large-bias form of $R$ and dividing by $R$ gives

$$
\frac{d\ln R}{dV}=-\frac{ez}{dkT}\,\frac{(1+\rho)e^{y_c}}{R}
+\frac{\rho(1+e^{y_c})}{R}\,\frac{d\ln\rho}{dV}.
$$

The factor $(1+\rho)e^{y_c}/R$ is the reduced energy slope found above, evaluated at $f_g=0$. The factor $\rho(1+e^{y_c})/R$ is the fraction of emissions that go to the gate.

For a numerical case, take an n-channel silicon transistor with $d=4.0$ nm of SiO$_2$, $z=1.75$ nm, $V=2.0$ V and $T=300$ K. The rough model values are $\Phi=3.0$ eV, $m^*=0.5m$, with $m$ the free-electron mass, and $\nu=10^{13}$ s$^{-1}$; $E_B=2.14$ eV is chosen to put the trap near the channel Fermi level. Then

$$
E-\mu_c=3.0-2.14-2.0\times\frac{1.75}{4.0}=-0.015\ \text{eV}.
$$

With $kT=25.85$ meV, the channel Boltzmann factor is 0.560 and $f_c=0.641$, while $f_g$ is about $5\times10^{-34}$. The exponents $S_c=20.33$ and $S_g=20.36$ give $\Gamma_c=1.480\times10^4$ s$^{-1}$, $\Gamma_g=1.433\times10^4$ s$^{-1}$ and $\rho=0.968$. The dwell times follow as

$$
\tau_c=\frac1{\Gamma_cf_c}=0.105\ \text{ms},\qquad
\tau_e=\frac1{\Gamma_c(1-f_c)+\Gamma_g}=0.051\ \text{ms},
$$

and

$$
R=0.560+0.968\times1.560=2.07 .
$$

The channel alone would leave the trap filled for most of the time; the gate leaves it filled for 33% of the time. It takes 73% of the emissions, and the trap passes 0.75 fA.

The voltage slope has two corrections. The channel-only value is $-16.92$ V$^{-1}$, the reduced energy slope is 0.532, and $d\ln\rho/dV=2.81$ V$^{-1}$. Therefore

$$
\frac{d\ln R}{dV}=-16.923\times0.5323+0.7296\times2.812=-6.96\ \text{V}^{-1},
$$

which gives $z_{\rm app}=0.02585\times4.0\times6.96=0.72$ nm. The reduced energy slope alone would give 0.93 nm; the bias dependence of the barriers removes the remaining 0.21 nm. At 1.8 V the trap lies 72.5 meV above $\mu_c$, and $R=26.2$ against a Boltzmann factor of 16.5. The discrepancy there is a factor of 1.6, compared with 3.7 at 2.0 V. The apparent depth depends strongly on where the slope is taken: the local value is 1.61 nm at 1.8 V, 1.39 nm at 1.9 V and 0.30 nm at 2.05 V, and a straight line fitted from 1.8 to 2.0 V gives 1.34 nm.

Cooling at 2.0 V, with all energies and couplings held fixed, shows the plateau. At 300, 150 and 77 K, $R$ is 2.07, 1.58 and 1.17, approaching $\rho=0.968$, whereas the channel Boltzmann factor falls from 0.560 through 0.313 to 0.104. Forcing $R$ into a Boltzmann form requires an apparent Fermi level $E-kT\ln R$ that moves from $-33.8$ to $-21.0$ to $-16.1$ meV relative to $\mu_c$.

The effect depends steeply on position. Moving the trap to 1.25 nm at the same energy and voltage reduces $\rho$ to $1.8\times10^{-5}$, and $R$ returns to 0.560. The large-bias form gives $R/e^{y_c}=1+\rho/(1-f_c)$, so the gate matters whenever $\rho$ is not small against $1-f_c$: at 2.0 nm, where $\rho\approx180$, $R$ is about 500 times the channel Boltzmann factor. At 1.75 nm the two tunnelling exponents are nearly equal, and for that reason changing the mass to $0.4m$ barely moves $\rho$, to 0.972, although each rate changes strongly. A change that acts unequally on the two paths does move it. The barrier is higher on the channel side, so a non-parabolic oxide dispersion, with $U$ replaced by $U(1-U/E_{\rm gap})$ and $E_{\rm gap}=9$ eV, lowers $\rho$ to 0.27 and raises $z_{\rm app}$ to 1.18 nm. The equal attempt rates are also an assumption, and $\rho$ is proportional to their ratio: a gate rate 0.3 or 3 times the channel rate gives $z_{\rm app}=1.12$ or 0.49 nm, and a rough one-dimensional matching of wave functions at the two interfaces gives $\rho$ between 2 and 2.5 and $z_{\rm app}$ between 0.4 and 0.5 nm.

Beside a real transistor, the oxide field of 5 MV/cm is high but below a rough breakdown field of 10 MV/cm, and the level width is negligible, at $7\times10^{-10}\,kT$. The least secure assumption is elastic exchange, because the lattice around an oxide trap can relax when the charge changes. A rough estimate uses one vibrational mode of 60 meV and a relaxation energy of 0.30 eV, sums over thermally weighted phonon transitions, and evaluates each tunnelling rate at the energy of the reservoir state. It gives $\tau_c=3.1$ ms, $\tau_e=0.30$ ms and $R=10.5$, five times the elastic ratio. At the same relaxation energy, $R$ ranges from about 8 to 14 as the mode energy goes from 80 to 20 meV, and for the 60 meV mode it is about 50 if the tunnelling rates are evaluated at the trap level instead. The elastic numbers therefore illustrate the mechanism and do not predict a measured trap. Other omissions also count. A triangular-well estimate of the channel, with $7.8\times10^{12}$ electrons/cm$^2$ and a depletion charge of $3\times10^{12}$ cm$^{-2}$, makes the channel Fermi level drift by 87 meV/V against the silicon band edge, per volt across the oxide; a self-consistent multi-subband treatment gives about 95 to 105 meV/V. The drift lowers the trap relative to $\mu_c$ but also takes voltage from the oxide, so 87 meV/V changes the trap shift per gate volt from 438 to $(438+87)/1.087=483$ meV/V, about 10%. It is not in the slope above; including it raises $z_{\rm app}$ to about 0.83 nm. The image-force energy at the trap, about 41 meV on the gate side, can be absorbed into $E_B$ as a constant level shift, but its change of the barrier shape is left out; a rough estimate with one image at each interface raises $\rho$ to about 2 and lowers $z_{\rm app}$ to about 0.5 nm.

The weighted average itself survives such relaxation if the lattice stays in equilibrium at $T$, its vibrational frequencies are the same in both charge states, and $E$ denotes the relaxed level. Suppose a capture from a reservoir state at $E+q$ gives energy $q$ to the lattice. The reverse emission must take $q$ back, which costs a thermal factor $e^{-q/kT}$. The reservoir contributes $(1-f_i)/f_i=e^{(E+q-\mu_i)/kT}$. Their product is $e^{(E-\mu_i)/kT}$ for every $q$, so each reservoir keeps its own Boltzmann ratio, while the capture shares $w_i$ change. If the frequencies differ, both ratios are multiplied by the ratio of the vibrational partition functions, empty over filled, so that $E$ becomes a free-energy difference; for a mode of 60 meV in the empty and 40 meV in the filled trap the factor is 0.87 at 300 K.

The channel must also have states at the trap energy. Putting all channel electrons in the lowest subband places its bottom at $-45$ meV from $\mu_c$, below the trap at $-15$ meV; sharing them with higher subbands raises that bottom, in a self-consistent calculation to about $-33$ meV with a hard wall and $-23$ meV with penetration into the oxide, still below the trap. This bottom also keeps the plateau out of reach at 300 K: when the gate voltage brings the trap down to $-45$ meV, $R$ is still $1.3\rho$, and at $-23$ meV it is $1.8\rho$, whereas at 77 K it is within 6% of $\rho$ over that range. If it rose past the trap, elastic exchange with the channel would stop, and in the strictly elastic model the trap would empty into the gate and stay empty at this bias. With lattice relaxation the signal survives, because electrons are still captured from higher channel states: with the bottom at $-10$ meV, the one-mode estimate above gives $\tau_c=6.0$ ms and $\tau_e=0.30$ ms.
